**Johnson-noise limit of a 100 ohm resistance reading**

Johnson noise alone gives a resistance reading the relative standard deviation u = √(4kTRB)/(IR), where k is Boltzmann's constant, T the temperature, R the resistance, B the equivalent noise bandwidth and I the current. For 100 ohm, 10 µA, 300 K and 1 Hz, the output gives 1.287 nV of noise on a 1 mV signal, or 1.287 ppm. The program asserts that equipartition in a resonant circuit gives the density 4kTR, and that a model of colliding charges gives the matching current noise within 5 percent. It also simulates 4000 readings of 0.5 s, using the equipartition variance kT/C and the decay time RC, which together fix the low-frequency density at 4kTR, and asserts that their scatter agrees with the formula within 5 percent, with and without current reversal. The simulated scatter is 1.267 ppm without reversal and 1.282 ppm with it, and reversal removes a 100 ppm error caused by an assumed thermal voltage. The simulation adds the signal at its settled value, so it leaves out the recharging of the capacitance C after each reversal. Further assertions cover the noise bandwidths, the 1/f band integral, the shot-noise comparison and the self-heating formula. For a narrow copper line with rough material values, the output shows that amplifier noise (4 ppm) and a 10 mK temperature drift (17 ppm) exceed the Johnson noise.

## Verification by program

```python
# Result under test: the Johnson noise of a resistor R at temperature T limits
# a resistance reading at current I to the relative standard deviation
#     u = sqrt(4 k T R B) / (I R),
# about 1.3 ppm for 100 ohm, 10 uA, 300 K and B = 1 Hz.
# k: Boltzmann constant; B: equivalent noise bandwidth (one-sided spectra).
# The example is a narrow copper line; its material inputs are rough values.
import numpy as np
from scipy.constants import k, e, h, pi
from scipy.integrate import quad
from scipy.signal import lfilter

rng = np.random.default_rng(12345)
R, I, T, B = 100.0, 10e-6, 300.0, 1.0
signal = I * R
density = 4 * k * T * R
noise = np.sqrt(density * B)
u = noise / signal
ppm = 1e6

# --- Noise density from equipartition in a series RLC circuit ---
def resonator_integral(Q, f0, colour):
    """Integral over f of |capacitor voltage / source voltage|^2 * colour."""
    def integrand(x):
        return colour(x) / ((1 - x**2)**2 + (x / Q)**2)
    low = quad(integrand, 0, 2, points=[1.0], limit=500)[0]
    high = quad(integrand, 2, np.inf, limit=500)[0]
    return f0 * (low + high)

f0 = 1000.0
for Q in (0.5, 5.0, 200.0):
    C = 1 / (2 * pi * f0 * R * Q)
    white = resonator_integral(Q, f0, lambda x: 1.0)
    assert abs((k * T / C) / white / density - 1) < 1e-5

# A sharp resonance samples a coloured spectrum at its own frequency only.
def coloured_ratio(Q):
    coloured = resonator_integral(Q, f0, lambda x: 2 / (1 + x**2))
    return coloured / resonator_integral(Q, f0, lambda x: 1.0)

broad_error = abs(coloured_ratio(5.0) - 1)
sharp_error = abs(coloured_ratio(200.0) - 1)
assert sharp_error < 0.005 and broad_error > 10 * sharp_error

# --- Microscopic check: charges with random thermal collisions ---
# Units: mass = kT = mean free time = charge = 1.  The charge variance gives
# the current noise; the drift that a field would add over the same flights
# gives the conductance.
walkers, flights, duration = 20000, 300, 200.0
ends = np.cumsum(rng.exponential(size=(walkers, flights)), axis=1)
assert ends[:, -1].min() > duration
ends = np.minimum(ends, duration)
flight_times = np.diff(ends, axis=1, prepend=0.0)
velocities = rng.standard_normal((walkers, flights))
displacement = np.sum(velocities * flight_times, axis=1)
current_density = 2 * np.var(displacement) / duration
conductance = np.mean(np.sum(flight_times**2 / 2, axis=1)) / duration
micro_ratio = current_density / (4 * conductance)
assert abs(micro_ratio - 1) < 0.05  # sampling error is about 1 percent
del ends, flight_times, velocities

# --- Equivalent noise bandwidths ---
t_avg = 1 / (2 * B)
f = np.linspace(0, 2000, 400001)
boxcar_band = np.trapezoid(np.sinc(f * t_avg)**2, f) if hasattr(
    np, "trapezoid") else np.trapz(np.sinc(f * t_avg)**2, f)
assert abs(boxcar_band / B - 1) < 1e-3  # truncated tail is about 1e-4
pole_band = quad(lambda x: 1 / (1 + x**2), 0, np.inf)[0]
assert abs(pole_band - pi / 2) < 1e-8

# --- Repeated readings simulated in time ---
# The variance kT/C and decay time RC fix the low-frequency density at 4kTR.
readings, steps = 4000, 2500
dt = t_avg / steps
rc_time = 5 * dt
C = rc_time / R
memory = np.exp(-dt / rc_time)
kick = np.sqrt(k * T / C * (1 - memory**2))
drive = kick * rng.standard_normal(readings * steps)
drive[0] /= np.sqrt(1 - memory**2)
voltage = lfilter([1.0], [1.0, -memory], drive)
halves = voltage.reshape(readings, 2, steps // 2).mean(axis=2)
emf = 100e-9
plain = (signal + emf + halves.mean(axis=1)) / I
v_plus = signal + emf + halves[:, 0]
v_minus = -signal + emf + halves[:, 1]
reversed_R = (v_plus - v_minus) / (2 * I)
u_sim = np.std(plain) / R
u_rev = np.std(reversed_R) / R
u_four = np.std(plain.reshape(-1, 4).mean(axis=1)) / R
bias_plain = np.mean(plain) / R - 1
bias_rev = np.mean(reversed_R) / R - 1
assert abs(u_sim / u - 1) < 0.05  # sampling error is about 1 percent
assert abs(u_rev / u - 1) < 0.05
assert abs(u_four / (u / 2) - 1) < 0.10  # only 1000 grouped readings
assert abs(bias_plain - emf / signal) < 0.12e-6
assert abs(bias_rev) < 0.12e-6
assert 1.25e-6 < u < 1.35e-6
time_for_tenth = t_avg * (u / 0.1e-6)**2

# --- Copper line and effects left out of the simple estimate ---
width, height, resistivity = 50e-9, 100e-9, 4e-8
area = width * height
length = R * area / resistivity
atoms = 8.5e28 * area * length
amp_density, lead_R = 4e-9, 50.0
u_amp = amp_density * np.sqrt(B) / signal
u_leads = np.sqrt(4 * k * T * (R + 2 * lead_R) * B) / signal

g_flicker, f_low, f_high = 2e-3, 0.01, 1.0
u_flicker = np.sqrt(g_flicker / atoms * np.log(f_high / f_low))
flicker_power = quad(lambda x: g_flicker / (atoms * x), f_low, f_high,
                     epsabs=0)[0]
assert abs(np.sqrt(flicker_power) / u_flicker - 1) < 1e-6

shot_current = np.sqrt(2 * e * I * B)
electrons = I * t_avg / e
assert abs(e * np.sqrt(electrons) / t_avg / shot_current - 1) < 1e-9
u_shot = shot_current * R / signal

tcr, drift = 1.7e-3, 10e-3
u_drift = tcr * drift
k_oxide, depth = 1.4, 300e-9
radius = np.sqrt(area / pi)
power_per_length = I**2 * R / length
heating = power_per_length * np.arccosh(depth / radius) / (2 * pi * k_oxide)
# Check with a line source and its image: the wire surface is isothermal.
angle = np.linspace(0, 2 * pi, 50)
x, y = radius * np.cos(angle), depth + radius * np.sin(angle)
focus = np.sqrt(depth**2 - radius**2)
image_T = power_per_length / (2 * pi * k_oxide) * np.log(
    np.hypot(x, y + focus) / np.hypot(x, y - focus))
assert np.allclose(image_T, heating, rtol=1e-9, atol=0)
u_heating = tcr * heating
current_high = 100e-6
gain = current_high / I
u_total = np.sqrt(u**2 + u_amp**2 + u_flicker**2)

print(f"Resistance: {R:.0f} ohm")
print(f"Current: {I*1e6:.0f} uA")
print(f"Temperature: {T:.0f} K")
print(f"Equivalent noise bandwidth: {B:.0f} Hz")
print(f"Boltzmann constant: {k:.6e} J/K")
print(f"Signal voltage: {signal*1e3:.3f} mV")
print(f"Noise density squared, 4kTR: {density:.4e} V^2/Hz")
print(f"Johnson noise voltage, rms: {noise*1e9:.3f} nV")
print(f"Relative Johnson noise: {u*ppm:.3f} ppm")
print(f"Resistance standard deviation: {u*R*1e6:.1f} uohm")
print(f"Relative noise at 293 K: {u*np.sqrt(293/T)*ppm:.3f} ppm")
print(f"Averaging time for this bandwidth: {t_avg:.2f} s")
print(f"Noise with one-pole 1 Hz filter: {u*np.sqrt(pole_band)*ppm:.2f} ppm")
print(f"Averaging time for 0.1 ppm: {time_for_tenth:.1f} s")
print(f"Collision model, S_I/(4kT/R): {micro_ratio:.3f}")
print(f"Coloured-spectrum error, Q=5: {broad_error*100:.2f} percent")
print(f"Coloured-spectrum error, Q=200: {sharp_error*100:.2f} percent")
print(f"Number of simulated readings: {readings}")
print(f"Simulated scatter: {u_sim*ppm:.3f} ppm")
print(f"Simulated scatter with reversal: {u_rev*ppm:.3f} ppm")
print(f"Simulated scatter, four averaged: {u_four*ppm:.3f} ppm")
print(f"Thermal emf assumed: {emf*1e9:.0f} nV")
print(f"Simulated bias without reversal: {bias_plain*ppm:.2f} ppm")
print(f"Simulated bias with reversal: {bias_rev*ppm:.2f} ppm")
print(f"Line width, height: {width*1e9:.0f}, {height*1e9:.0f} nm")
print(f"Line resistivity: {resistivity*1e8:.1f} uohm cm")
print(f"Line length: {length*1e6:.2f} um")
print(f"Current density: {I/area*1e-10:.2f} MA/cm2")
print(f"Atoms in line: {atoms:.2e}")
print(f"Amplifier density assumed: {amp_density*1e9:.1f} nV/sqrt(Hz)")
print(f"Amplifier noise: {u_amp*ppm:.2f} ppm")
print(f"Johnson noise with two {lead_R:.0f} ohm leads: {u_leads*ppm:.2f} ppm")
print(f"Flicker coefficient assumed: {g_flicker:.3f}")
print(f"Flicker noise, {f_low} to {f_high:.0f} Hz: {u_flicker*ppm:.2f} ppm")
print(f"Full shot noise, comparison: {u_shot*ppm:.3f} ppm")
print(f"Johnson+amplifier+flicker, rms sum: {u_total*ppm:.2f} ppm")
print(f"Temperature coefficient assumed: {tcr:.4f} 1/K")
print(f"Shift from {drift*1e3:.0f} mK drift: {u_drift*ppm:.1f} ppm")
print(f"Temperature change equal to noise: {u/tcr*1e3:.2f} mK")
print(f"Joule power: {I**2*R*1e9:.1f} nW")
print(f"Oxide conductivity assumed: {k_oxide:.1f} W/(m K)")
print(f"Wire axis above heat sink: {depth*1e9:.0f} nm")
print(f"Equal-area wire radius: {radius*1e9:.1f} nm")
print(f"Self-heating: {heating*1e3:.3f} mK")
print(f"Shift from self-heating: {u_heating*ppm:.2f} ppm")
print(f"Johnson noise at 100 uA: {u/gain*ppm:.3f} ppm")
print(f"Self-heating shift at 100 uA: {u_heating*gain**2*ppm:.1f} ppm")
print(f"Quantum frequency kT/h: {k*T/h*1e-12:.2f} THz")
print("PASS")
```

Output:

```
Resistance: 100 ohm
Current: 10 uA
Temperature: 300 K
Equivalent noise bandwidth: 1 Hz
Boltzmann constant: 1.380649e-23 J/K
Signal voltage: 1.000 mV
Noise density squared, 4kTR: 1.6568e-18 V^2/Hz
Johnson noise voltage, rms: 1.287 nV
Relative Johnson noise: 1.287 ppm
Resistance standard deviation: 128.7 uohm
Relative noise at 293 K: 1.272 ppm
Averaging time for this bandwidth: 0.50 s
Noise with one-pole 1 Hz filter: 1.61 ppm
Averaging time for 0.1 ppm: 82.8 s
Collision model, S_I/(4kT/R): 1.002
Coloured-spectrum error, Q=5: 9.09 percent
Coloured-spectrum error, Q=200: 0.25 percent
Number of simulated readings: 4000
Simulated scatter: 1.267 ppm
Simulated scatter with reversal: 1.282 ppm
Simulated scatter, four averaged: 0.638 ppm
Thermal emf assumed: 100 nV
Simulated bias without reversal: 100.01 ppm
Simulated bias with reversal: -0.02 ppm
Line width, height: 50, 100 nm
Line resistivity: 4.0 uohm cm
Line length: 12.50 um
Current density: 0.20 MA/cm2
Atoms in line: 5.31e+09
Amplifier density assumed: 4.0 nV/sqrt(Hz)
Amplifier noise: 4.00 ppm
Johnson noise with two 50 ohm leads: 1.82 ppm
Flicker coefficient assumed: 0.002
Flicker noise, 0.01 to 1 Hz: 1.32 ppm
Full shot noise, comparison: 0.179 ppm
Johnson+amplifier+flicker, rms sum: 4.40 ppm
Temperature coefficient assumed: 0.0017 1/K
Shift from 10 mK drift: 17.0 ppm
Temperature change equal to noise: 0.76 mK
Joule power: 10.0 nW
Oxide conductivity assumed: 1.4 W/(m K)
Wire axis above heat sink: 300 nm
Equal-area wire radius: 39.9 nm
Self-heating: 0.246 mK
Shift from self-heating: 0.42 ppm
Johnson noise at 100 uA: 0.129 ppm
Self-heating shift at 100 uA: 41.8 ppm
Quantum frequency kT/h: 6.25 THz
PASS
```
